# Nitrogen content and nitride bonding in silicon oxynitride

**Question**

I have a silicon oxynitride film whose composition is reported as 20 at.% nitrogen. The rest is silicon and oxygen, and I am told that the film is stoichiometric. I have been describing it as "one-fifth nitride and four-fifths oxide", and I took this to mean that one silicon bond in five goes to nitrogen. A colleague says that the atomic percentage cannot be read in this way. Is she right? If so, what fraction of the silicon bonds does go to nitrogen, and do I need to know how the nitrogen is distributed in the film to work it out?

**Answer**

She is right. In a stoichiometric film with 20 at.% nitrogen, about 41 percent of the silicon bonds go to nitrogen. The distribution of the nitrogen does not enter. The number follows from counting atoms and valences, and the same count shows what happens when the film is not ideal.

**What is being counted**

The reported 20 at.% is a share of atoms, with silicon, oxygen and nitrogen all in the denominator. Your phrase "one bond in five" is a share of silicon bonds. These are different quantities, and a rule is needed to get from one to the other.

The rule is what "stoichiometric" means here. Every silicon atom has four bonds, every oxygen atom two and every nitrogen atom three. Each bond joins a silicon atom to an oxygen or a nitrogen atom. There are therefore no Si–Si bonds, no N–O bonds, no hydrogen and no broken bonds. I relax most of these conditions further down.

Let $s$, $o$ and $c$ be the fractions of all atoms that are silicon, oxygen and nitrogen. They add up to one:

$$s+o+c=1. \qquad (1)$$

Now count the bonds, per atom of the film, in two ways. Every bond has one silicon end, and each silicon atom supplies four ends, so there are $4s$ bonds. Every bond also has one end on oxygen or nitrogen. Oxygen supplies $2o$ such ends and nitrogen $3c$. Both counts describe the same bonds, so

$$4s=2o+3c. \qquad (2)$$

**From atoms to bonds**

Equation (1) gives $o=1-s-c$. Putting this into equation (2) yields

$$4s=2(1-s-c)+3c=2-2s+c.$$

Adding $2s$ to both sides and dividing by six gives the silicon fraction, and equation (1) then gives the oxygen fraction:

$$s=\frac{2+c}{6},\qquad o=1-c-\frac{2+c}{6}=\frac{6-6c-2-c}{6}=\frac{4-7c}{6}. \qquad (3)$$

Once the film is known to be stoichiometric, the nitrogen content fixes the whole composition.

Of the $4s$ silicon bonds, $3c$ end on nitrogen. Their share $f$ is

$$f=\frac{3c}{4s}=\frac{3c}{4}\,\frac{6}{2+c}=\frac{9c}{2(2+c)}. \qquad (4)$$

For your film $c=0.20$, and

$$f=\frac{9\times0.20}{2\times2.20}=\frac{1.80}{4.40}=0.409.$$

It helps to see the same result for 100 atoms. Equation (3) gives 36.67 silicon and 43.33 oxygen atoms beside the 20 nitrogen atoms; the fractional atoms disappear in a larger sample. The silicon atoms have $4\times36.67=146.67$ bonds. Nitrogen receives $3\times20=60$ of them and oxygen $2\times43.33=86.67$, which together make up the total. The nitrogen share is $60/146.67$, or 40.9 percent.

**Where one-fifth goes wrong**

Two separate corrections lead from 20 to 41 percent.

The first concerns the denominator. Oxygen and nitrogen compete for the silicon bonds, while silicon itself is not a competitor. Nitrogen should therefore be compared with oxygen plus nitrogen:

$$\frac{c}{c+o}=\frac{20}{20+43.33}=0.316.$$

The second concerns the valence. A nitrogen atom takes three silicon bonds and an oxygen atom takes two. Weighting each kind of atom by its number of bonds gives

$$\frac{3c}{3c+2o}=\frac{60}{60+86.67}=0.409.$$

By equation (2) the denominator $3c+2o$ equals $4s$, so this is equation (4) again. In this film, leaving silicon out of the denominator raises the figure from 20 to 31.6 percent, and counting bonds instead of atoms raises it to 40.9 percent.

**Limits, and the way back**

The oxygen fraction cannot be negative, so equation (3) requires $c\le4/7$, or 57.1 at.%. At that limit the film is pure $\mathrm{Si_3N_4}$, with four nitrogen atoms out of seven, and equation (4) gives

$$f=\frac{9\times4/7}{2\times18/7}=\frac{36}{36}=1.$$

This is a useful warning about the scale of atomic percentages: a film in which every silicon bond goes to nitrogen still contains only 57 at.% nitrogen.

At the other end, for very little nitrogen, $2+c$ is close to 2 and $f\approx9c/4$. The factor 2.25 can be understood from silica. One $\mathrm{SiO_2}$ unit has three atoms and four bonds, or $4/3$ bonds per atom. A nitrogen atom takes three bonds, and $3/(4/3)=9/4$.

The ratio $f/c=9/[2(2+c)]$ falls slowly as nitrogen is added. It is 2.25 for a trace of nitrogen, 2.05 in your film and $7/4$ in pure nitride. "Double the atomic percentage" is thus a fair estimate near 20 at.%, but it is not a law.

You can also ask which film would fit your original description. Multiply equation (4) by $2(2+c)$ and collect the terms in $c$:

$$4f+2fc=9c,\qquad c(9-2f)=4f,\qquad c=\frac{4f}{9-2f}. \qquad (5)$$

With $f=0.20$ this gives $c=0.80/8.60=0.093$. One silicon bond in five goes to nitrogen when the film contains 9.3 at.% nitrogen, less than half of what yours has.

**A third number: the mole fraction**

Oxynitride compositions can also be written as a mixture of formula units, $(1-x)$ of $\mathrm{SiO_2}$ and $x$ of $\mathrm{Si_3N_4}$. This is bookkeeping and does not claim that the film contains two separate materials. The mole fraction $x$ differs from both $c$ and $f$.

An oxide unit has three atoms and a nitride unit seven, four of them nitrogen. Hence

$$c=\frac{4x}{3(1-x)+7x}=\frac{4x}{3+4x}.$$

Multiplying out gives $3c+4cx=4x$, so that

$$x=\frac{3c}{4(1-c)}=\frac{0.60}{3.20}=0.1875.$$

Your film is 18.75 mol% nitride in this ledger. That is close to one-fifth and may seem to rescue the original reading, but a nitride unit is much larger than an oxide unit. It holds three silicon atoms and twelve bonds, against one silicon atom and four bonds. The share of silicon atoms entered under nitride is

$$\frac{3x}{(1-x)+3x}=\frac{3x}{1+2x}=\frac{0.5625}{1.375}=0.409.$$

This agrees with $f$ at every composition. Inserting $x$ in terms of $c$ gives

$$3x=\frac{9c}{4(1-c)},\qquad 1+2x=\frac{2(1-c)+3c}{2(1-c)}=\frac{2+c}{2(1-c)},$$

and the quotient is $9c/[2(2+c)]$. The reason is that all silicon atoms have the same number of bonds, so a share of silicon atoms in the ledger is also a share of silicon bonds.

When someone says "the nitride fraction", it is therefore worth asking which fraction is meant. For one and the same film it may be 20 percent of the atoms, 19 percent of the formula units or 41 percent of the silicon bonds.

**Does the distribution matter?**

It does not matter for $f$. Equations (1) and (2) are totals over the whole film, and nothing in them says which silicon atom a nitrogen atom is attached to. The distribution does matter for a different question: how many nitrogen neighbours does an individual silicon atom have?

Suppose first that the nitrogen is mixed at random, so that each of the four bonds of a silicon atom goes to nitrogen with probability $f$, independently of the other three. The probability of $k$ nitrogen neighbours is then binomial:

$$P_k=\binom{4}{k}f^k(1-f)^{4-k}. \qquad (6)$$

With $f=0.409$, 12 percent of the silicon atoms have no nitrogen neighbour and only 3 percent have four. Most have one or two. In the opposite case, complete separation into oxide and nitride regions, about 59 percent have none and 41 percent have four, apart from atoms at the boundaries.

Both cases were tested by counting in periodic networks with 4096 silicon atoms. The starting point is silica, with an oxygen atom bridging each pair of neighbouring silicon atoms. Three bridging oxygens hold six silicon bonds, and so do two nitrogens. Replacing three oxygens by two nitrogens therefore leaves every valence satisfied. This was repeated until the nitrogen content reached 20 at.%, once with the oxygens removed at random and once with them removed from one side of the network. The networks record only who is bonded to whom; they contain no bond lengths or energies, so they cannot say which arrangement a real film prefers.

Because atoms come in whole numbers, both networks ended at 20.02 at.% nitrogen, and in both 40.94 percent of the silicon bonds go to nitrogen, as equation (4) requires for that content. The neighbourhoods are very different:

| N neighbours | Equation (6), % | Random, % | Segregated, % |
|---|---|---|---|
| 0 | 12.2 | 11.7 | 53.8 |
| 1 | 33.8 | 34.5 | 2.3 |
| 2 | 35.1 | 34.9 | 5.9 |
| 3 | 16.2 | 15.9 | 2.2 |
| 4 | 2.8 | 2.9 | 35.7 |

The random network follows the binomial law within the scatter expected for 4096 atoms. In the segregated network about 10 percent of the silicon atoms have both kinds of neighbour. These are the atoms at the border between the two regions, and their share would shrink in a larger block.

You can recover $f$ from either column by averaging the number of nitrogen neighbours and dividing by four. For the segregated network,

$$\frac{1\times2.3+2\times5.9+3\times2.2+4\times35.7}{4}=40.9,$$

in percent. The random column gives the same value. So "41 percent nitride bonding" should not be turned into "41 percent of the silicon atoms sit in nitride". In the random network only 2.9 percent of them have four nitrogen neighbours.

**When the film is not ideal**

The count is easily extended. Let $n$ now be the nitrogen fraction of all atoms, hydrogen included. Let $h_N$ and $h_{Si}$ be the fractions of all atoms that are hydrogen bonded to nitrogen and to silicon; hydrogen on oxygen, N–N and O–O bonds, and broken bonds are still left out. Let $q$ be the number of N–O bonds per atom, and $p$ the share of silicon valences used in Si–Si bonds.

Of the $4s$ silicon valences, $4s(1-p)$ lead to something other than silicon. Nitrogen receives $3n-h_N-q$ of them, since each N–H and each N–O bond uses up one nitrogen valence. Oxygen receives $2o-q$ and hydrogen $h_{Si}$. Therefore

$$4s(1-p)=2o+3n-h_N+h_{Si}-2q. \qquad (7)$$

The atoms now add up to $s+o+n+h_N+h_{Si}=1$. Inserting $o$ from this sum and moving $2s$ to the left gives

$$s(6-4p)=2+n-3h_N-h_{Si}-2q,\qquad f=\frac{3n-h_N-q}{4s}. \qquad (8)$$

The coefficient of $h_N$ is $-3$ because each such hydrogen takes two units out of $2o$ and one more out of the nitrogen bonds. For hydrogen on silicon, the two units lost are partly offset by the one silicon bond it accepts, which leaves $-1$. With all defects set to zero, equation (8) returns equation (4).

Take 10 at.% hydrogen as a rough value, and hold the nitrogen at 20 percent of all atoms. If all the hydrogen is on nitrogen,

$$s=\frac{2.20-0.30}{6}=0.3167,\qquad f=\frac{0.60-0.10}{1.267}=0.395.$$

If it is all on silicon,

$$s=\frac{2.20-0.10}{6}=0.350,\qquad f=\frac{0.60}{1.40}=0.429.$$

At this nitrogen content the two cases move $f$ in opposite directions. Hydrogen on nitrogen lowers the number of Si–N bonds from 0.60 to 0.50 per atom, by 17 percent, and the number of all silicon bonds from 1.467 to 1.267 per atom, by 14 percent, so the share falls. Comparing $(3n-h_N)/(2+n-3h_N)$ with $3n/(2+n)$ shows that it would rise instead when $9n>2+n$, that is, above 25 at.% nitrogen. Hydrogen on silicon leaves the number of Si–N bonds at 0.60 per atom, but the film now has fewer silicon bonds in total, 1.40 per atom instead of 1.467, so the share rises.

The share is lower in both cases if the analysis does not see the hydrogen. The reported 20 at.% then refers to silicon, oxygen and nitrogen only, and the true nitrogen fraction is $0.20\times0.90=0.18$. With all the hydrogen on nitrogen,

$$s=\frac{2.18-0.30}{6}=0.3133,\qquad f=\frac{0.54-0.10}{1.253}=0.351.$$

With all of it on silicon, the same steps give 38.9 percent.

The other defects matter less at the levels assumed here. If 5 percent of the silicon valences are in Si–Si bonds, then $s=2.20/5.80=0.379$ and $f=0.60/1.5172$, or 39.5 percent of the silicon valences. (A Si–Si bond uses two silicon valences. If it is counted as one bond, the nitrogen share of the bonds is 40.6 percent.) If one nitrogen atom in ten is bonded to an oxygen atom, then $q=0.02$, $s=2.16/6=0.36$ and $f=0.58/1.44$, or 40.3 percent.

**What this means for a real film**

A nitrogen content of 20 at.% is a reasonable value for a plasma-deposited oxynitride dielectric. Such films can contain hydrogen at the level of several to some tens of atomic percent, depending on the gases and the temperature, so the 10 at.% used above is a rough value and not a property of your film. X-ray photoelectron spectroscopy, which can supply the silicon, oxygen and nitrogen contents, does not detect hydrogen. The assumption of no hydrogen therefore deserves a check in such a film, and among the cases worked out here its failure causes the largest shift: from 41 down to 35 percent, when the hydrogen is unseen and all on nitrogen. Even then the share is well above one-fifth. If your film is of this kind, a separate hydrogen measurement is worth more than another digit in the formula.

The uncertainty of the nitrogen content also carries over. Differentiating equation (4) gives

$$\frac{df}{dc}=\frac{9}{2}\,\frac{(2+c)-c}{(2+c)^2}=\frac{9}{(2+c)^2},$$

which is 1.86 at $c=0.20$. An error of one percentage point in the nitrogen content becomes nearly two points in the bond share: 19 at.% gives 39.0 percent and 21 at.% gives 42.8 percent. For an ideal film I would quote "about 41 percent" and no more digits.

You can check the word "stoichiometric" against your own data. With 20 at.% nitrogen and no hydrogen, the analysis should show close to 36.7 at.% silicon and 43.3 at.% oxygen. Silicon from the substrate must not be included, which needs care when the film is thin enough for the substrate to contribute to the signal. The check is demanding: the Si–Si example above raises the silicon content only from 36.7 to 37.9 at.%, so an analysis good to one or two atomic percent would hardly notice it. Agreement does not rule out hydrogen either. With 10 at.% of unseen hydrogen, half on nitrogen and half on silicon, equation (8) gives $s=(2.18-0.15-0.05)/6=0.330$. The analysis would then report $0.330/0.90$, or 36.7 at.% silicon, just as for the ideal film, although $f=0.49/1.32$ is only 37.1 percent.

Finally, $f$ is a share of bonds and not a universal mixing weight. If you want to interpolate the permittivity or the refractive index between oxide and nitride, you need a model that says which fraction enters, and the valence count does not supply one. For the film you describe, a safe wording is "20 at.% nitrogen, with about 41 percent of the silicon bonds going to nitrogen if the film is stoichiometric and free of hydrogen". The numerical output below lists the main values used here.

## Numbers as computed

```
DEFECT-FREE FILM
nitrogen content c: 20.00 at.%
silicon content: 36.67 at.%
oxygen content: 43.33 at.%
silicon bonds per 100 atoms: 146.67
bonds to nitrogen per 100 atoms: 60.00
bonds to oxygen per 100 atoms: 86.67
nitrogen share of O and N atoms: 31.58 %
share of silicon bonds going to nitrogen f: 40.91 %
Si3N4 mole fraction x in the ledger: 18.75 mol%
silicon in nitride units of the ledger: 40.91 %
nitrogen content that gives f = 20 %: 9.30 at.%
ratio f/c at c = 0.20: 2.045
ratio f/c for very little nitrogen: 2.250
nitrogen content of pure Si3N4: 57.14 at.%
COUNTED NETWORKS
silicon atoms in each network: 4096
random network, nitrogen content: 20.02 at.%
random network, counted bond share: 40.94 %
segregated network, counted bond share: 40.94 %
Si with k nitrogen neighbours (%): binomial, random, segregated
  k = 0: 12.2, 11.7, 53.8
  k = 1: 33.8, 34.5, 2.3
  k = 2: 35.1, 34.9, 5.9
  k = 3: 16.2, 15.9, 2.2
  k = 4: 2.8, 2.9, 35.7
NEGLECTED EFFECTS (rough defect levels)
assumed hydrogen content: 10.00 at.%
f, hydrogen on nitrogen, hydrogen counted: 39.47 %
f, hydrogen on silicon, hydrogen counted: 42.86 %
true nitrogen content if hydrogen is unseen: 18.00 at.%
f, hydrogen on nitrogen, hydrogen unseen: 35.11 %
f, hydrogen on silicon, hydrogen unseen: 38.94 %
assumed silicon valences in Si-Si bonds: 5.00 %
f with these Si-Si bonds: 39.55 %
assumed share of N atoms bonded to one O: 10.00 %
f with these N-O bonds: 40.28 %
f for 19 at.% nitrogen: 39.04 %
f for 21 at.% nitrogen: 42.76 %
```
